Notes on Si:P at weak compensation: donor density and compensation from two energies

Data

I have three values for a Si:P crystal, as a numerical model of its randomly placed impurities would yield them. They are made up for this exercise and rounded:

hopping activation energy ε₃ = 2.02 ± 0.02 meV
rms long-range potential energy W = 0.064 ± 0.002 meV
screening length r_s = 3400 ± 200 nm

The errors are independent standard errors. I want the donor density N_D and the compensation K = N_A/N_D. I infer them from ε₃ and W, and keep r_s as a check.

Premises

Donors and acceptors are placed at random and independently, K ≪ 1, and donor wave functions overlap so little that the Coulomb energies alone set the levels. The temperature is low enough for each complex to be in its ground state. Energies are electron energies, counted from the level of an isolated donor. I write B = e²/(4πε₀κ) in SI units, with κ = 11.7 (compiled value, Ioffe Institute, 300 K) taken as the constant of the model. The donor radius is r_D = (4πN_D/3)^(−1/3), and the energy unit is e_D = B/r_D.

Step 1: the Fermi level

Every acceptor is negative. With no ionized donor beside it, it forms a 0-complex of charge −e; with one, a neutral 1-complex; with two, a 2-complex of charge +e. I leave out larger complexes and the fields of the neutral ones.

A donor at distance r from an acceptor is raised by B/r. It empties if r < r_μ = B/μ, where μ is the Fermi level. With x = (r_μ/r_D)³ = (e_D/μ)³, the Poisson probability of finding no donor within r_μ gives

N₀ = N_A exp(−x).

For a 2-complex, let the donors sit at r₁ < r₂, a distance r₁₂ apart. The second one empties too if

B/r₂ − B/r₁₂ > μ.

Put s = r₂/r_μ. The condition becomes r₁₂ > t r₂ with t = 1/(1 − s), and since r₁₂ ≤ 2r₂ it needs s < 1/2. I now need the fraction g of the ball r₁ < r₂ that lies farther than t r₂ from the second donor, which sits on the surface. A shell of radius u r₂ around that donor has the fraction (1 − u/2)/2 of its area inside the ball, so

g = ∫ₜ² (3/2)u²(1 − u/2) du = 1 − t³(8 − 3t)/16.

I count 2-complexes by the mean number of such pairs per acceptor:

N₂ = C N_A x², C = 3∫₀^(1/2) s⁵ g ds = 7.14 × 10⁻⁴.

Neutrality, N₀ = N₂, reads exp(−x) = Cx². Its root is x = 4.32, so

μ = m e_D, m = x^(−1/3) = 0.614.

The charged fraction of acceptors of either sign is p = exp(−x) = 0.0133.

Step 2: screening by interconversion

A slowly varying potential energy V replaces μ by μ − V in both counts. Since N₀ varies as exp(−x) and N₂ as x², with x ∝ μ⁻³, I get at neutrality

d(N₂ − N₀)/dμ = −N₀(3x + 6)/μ.

Where V is positive, 0-complexes turn into 1-complexes and 1-complexes into 2-complexes. The added positive charge lowers V. Linearized, Poisson's equation is ∇²V = V/r_s² with

1/r_s² = e²N₀(3x + 6)/(ε₀κμ).

Inserting N₀ = pKN_D gives

r_s = a r_D K^(−1/2), a = (1/3)√(m/[p(x + 2)]) = 0.900.

In terms of the density, r_s = 0.559 N_D^(−1/3) K^(−1/2).

Step 3: rms potential

The screened charges, of total density 2N₀, are independently placed. Each contributes ±B exp(−r/r_s)/r, so

W² = 2N₀B² ∫₀^∞ 4π exp(−2r/r_s) dr = 4πN₀B²r_s.

This gives

W = w e_D K^(1/4), w = √(3pa) = 0.190.

Step 4: activation energy

To conduct, I take an electron from a donor far from the acceptors up to the Fermi level. This leaves a hole on the donor, at a cost μ − V. The hole crosses the crystal through the region V > V_c, where V_c is the highest level at which this region still connects. I take V as Gaussian and the critical volume fraction as θ = 0.17, an assumed parameter. Then V_c = zW with

(1/2) erfc(z/√2) = θ, z = 0.954.

The mean of V is zero, so averaging the neutrality condition shifts μ first at order W², which is order K^(1/2). Up to order K^(1/4),

ε₃ = m e_D − zW = 0.614 e_D (1 − 0.295 K^(1/4)).

Inversion

The middle form is linear in e_D, so I solve it directly. Let S = ε₃ + zW. Then

e_D = S/m = 3.39 meV,
N_D = (3/4π)(e_D/B)³ = 4.98 × 10¹⁵ cm⁻³,
K = [mW/(wS)]⁴ = 9.82 × 10⁻⁵.

κ has dropped out of K, while N_D is proportional to κ³.

How the errors carry through

To first order in the data errors, N_D ∝ S³ gives

δN_D/N_D = 3(δε₃ + z δW)/S.

For K, the derivative of ln W − ln S gives

δK/K = (4/S)[(ε₃/W) δW − δε₃].

Adding the independent parts in quadrature, I find relative standard errors of 2.9 percent in N_D and 13 percent in K. The larger part of the K error comes from W, because its term carries the factor ε₃/W = 31.6.

I also ask what ε₃ could tell me about K if N_D were known beforehand. Then K^(1/4) = (m e_D − ε₃)/(z w e_D), hence |δK/K| = 4|δε₃|/(zW). With the present error in ε₃ this first-order estimate is 1.3, which exceeds one. The activation energy by itself therefore leaves K undetermined here, and W is the datum that fixes it.

Check with the third value

The inferred parameters predict r_s = a r_D K^(−1/2) = 3300 nm. Written in the data, this is proportional to S/W², so

δr_s/r_s = (δε₃ + z δW)/S − 2 δW/W,

which amounts to a standard error of 210 nm. The prediction differs from the datum by 100 nm, less than the combined standard error of 290 nm. The three values are consistent with one pair N_D, K.

One premise deserves a count. A sphere of radius r_s holds on average 2pa³K^(−1/2) charged complexes. This number grows as K falls, but at the inferred K it is 2.0. The Gaussian law for V therefore enters here as an assumption of the model, and the quoted errors cover the data errors alone.

Answer

N_D = 4.98 × 10¹⁵ cm⁻³ with a standard error of 1.4 × 10¹⁴ cm⁻³.
K = 9.8 × 10⁻⁵ with a standard error of 1.3 × 10⁻⁵.